# Inelastic cotunnelling through a metallic island

**Student:** A transistor has a small, heavily doped silicon island between two tunnel junctions. The gate holds it in Coulomb blockade. An electron lacks the energy to enter and another lacks the energy to leave, so why isn't the current zero?

**Lecturer:** Energy conservation compares the initial state with the final state. One electron can enter from the left lead while a different one leaves to the right lead. The island's charge is then restored, and the bias pays for the excitations left behind. Let me fix the premises.

1. Left lead, island and right lead are electron gases with dense levels, each with the Fermi function $f(\varepsilon)=1/(e^{\varepsilon/kT}+1)$ at the same temperature $T$. Each energy $\varepsilon$ is measured from the electrochemical potential of its own gas. The island returns to this distribution between events.
2. Junctions 1 (left) and 2 (right) have tunnel resistances $R_1,R_2\gg\hbar/e^2$, so we keep the lowest order in tunnelling that transfers charge through the blockade.
3. At zero bias, moving an electron from a lead's Fermi level to the island's costs $E_1>0$. Moving one from the island's Fermi level to a lead's costs $E_2>0$.
4. $eV$ and $kT$ are much smaller than $E_1$ and $E_2$. We keep the leading order in these ratios.
5. The voltage source has no impedance, so tunnelling excites no modes of the circuit.

Here $e>0$. A bias $V>0$ raises the left electrochemical potential by $eV$ above the right one, and $I$ is $e$ times the net number of electrons per second going from left to right.

## One junction fixes the matrix elements

**Student:** You will need tunnelling matrix elements, and nobody has given them to me.

**Lecturer:** The resistances replace them. Let $t_{kq}$ take an electron from left state $k$ to island state $q$. The labels include spin, valley and transverse mode. For dense levels and a coupling that is constant over the relevant energies,

$$\sum_{kq}|t_{kq}|^2F(\varepsilon_k,\varepsilon_q)=K_1\int\! d\varepsilon\, d\varepsilon'\,F(\varepsilon,\varepsilon').$$

Take junction 1 alone, without charging energy. If a transfer makes the energy $E$ available, the golden rule gives the rate $(2\pi K_1/\hbar)\,g(E)$ with

$$g(E)=\int d\varepsilon\,f(\varepsilon)\,[1-f(\varepsilon+E)].$$

The Fermi function obeys

$$f(\varepsilon+E)[1-f(\varepsilon)]=e^{-E/kT}f(\varepsilon)[1-f(\varepsilon+E)].$$

Subtracting this from $f(\varepsilon)[1-f(\varepsilon+E)]$ leaves $f(\varepsilon)-f(\varepsilon+E)$, whose integral over $\varepsilon$ is $E$. Hence

$$g(E)=\frac{E}{1-e^{-E/kT}},\qquad g(-E)=e^{-E/kT}g(E),\qquad g(E)-g(-E)=E.$$

At a voltage $U$ across this junction the net current is $e(2\pi K_1/\hbar)\,eU$. Setting it equal to $U/R_1$, and doing the same for junction 2, gives

$$K_i=\frac{\hbar}{2\pi e^2R_i}.$$

## Two routes, one final state

**Student:** Now the island blocks the single step. Do I multiply two golden-rule rates?

**Lecturer:** No, because the intermediate charge state is not a final state. We need the second-order amplitude

$$M=\sum_v\frac{\langle f|H_T|v\rangle\langle v|H_T|i\rangle}{E_i-E_v}.$$

Let the first electron go $k\to q$ through junction 1, and let another go from island state $p$ to right state $r$ through junction 2, with matrix element $s_{pr}$. If the electron enters first, the island briefly holds an extra electron, which costs $E_1$. If the other electron leaves first, the island briefly lacks one, which costs $E_2$.

**Student:** Those costs should also contain the energies of $k,q,p,r$ and a share of the bias.

**Lecturer:** They do. Those corrections are of order $eV$ and $kT$ for the transitions that carry the weight, so premise 4 removes them at leading order.

**Student:** Then you have two ways to do the same thing. Why not add their probabilities? And electrons are fermions, so perhaps the amplitudes have opposite signs.

**Lecturer:** Both orders end in the same state: holes at $k$ and $p$, electrons at $q$ and $r$. Amplitudes for one final state add before squaring. For the sign, write the two transfers as $A=c_q^\dagger c_k$ and $B=c_r^\dagger c_p$. Moving $B$ past $A$ exchanges two pairs of fermion operators. That makes four sign changes, and the four states are distinct, so $AB=BA$. The orders therefore have the same sign:

$$M=-t_{kq}s_{pr}\,S,\qquad S=\frac1{E_1}+\frac1{E_2}.$$

**Student:** What if the electron that enters is the one that leaves, so that $p$ and $q$ are the same state?

**Lecturer:** Then no electron-hole pair remains on the island. That is elastic cotunnelling, a separate contribution that we do not calculate here. For dense levels, leaving out $p=q$ does not change the double sum over independent $p$ and $q$.

## The rate

**Lecturer:** The island's charge is the same before and after, so the charging energy drops out of energy conservation. The bias supplies $eV$, and the condition is

$$\varepsilon_k+\varepsilon_p+eV=\varepsilon_q+\varepsilon_r.$$

The pairs $(k,q)$ and $(p,r)$ are summed independently, so $|M|^2$ produces the product $K_1K_2$. Let $\omega=\varepsilon_q-\varepsilon_k$ be the energy taken up at junction 1. Then $eV-\omega$ is taken up at junction 2, and each junction contributes the integral $g$ we already know:

$$\Gamma_{\rightarrow}=\frac{2\pi}{\hbar}K_1K_2S^2J(eV),\qquad J(E)=\int_{-\infty}^{\infty}d\omega\,g(\omega)\,g(E-\omega).$$

**Student:** And the electrons going backwards?

**Lecturer:** They enter from the right and leave to the left. The intermediate states again have one extra or one missing electron, so at leading order $S$ is the same. The available energy is $-eV$, hence $\Gamma_{\leftarrow}$ contains $J(-eV)$. Replacing $\omega$ by $-\omega$ and using $g(-E)=e^{-E/kT}g(E)$ in both factors gives

$$J(-E)=e^{-E/kT}J(E).$$

The net current therefore needs

$$D(E)=J(E)-J(-E)=(1-e^{-E/kT})\,J(E).$$

## The thermal integral

**Student:** This is where books write "after some algebra".

**Lecturer:** We will write the algebra. Define $n(\omega)=1/(e^{\omega/kT}-1)$. Putting the fractions over a common denominator shows that

$$\frac{1-e^{-E/kT}}{(1-e^{-\omega/kT})(1-e^{-(E-\omega)/kT})}=n(\omega)-n(\omega-E).$$

So

$$D(E)=\int_{-\infty}^{\infty}d\omega\,\omega(E-\omega)\,[n(\omega)-n(\omega-E)].$$

**Student:** If you split that difference, each integral diverges, because $n(\omega)\to-1$ at large negative $\omega$.

**Lecturer:** Correct, so we separate the constant first. With the step function $\theta$,

$$n(\omega)=-\theta(-\omega)+\operatorname{sgn}(\omega)\,n(|\omega|).$$

Take $E>0$. The two step functions combine into $\theta(E-\omega)-\theta(-\omega)$, which equals 1 for $0<\omega<E$ and 0 outside. Their contribution is

$$\int_0^E\omega(E-\omega)\,d\omega=\frac{E^3}{6}.$$

The remaining parts decay exponentially and can be integrated separately. In the first one, $-\omega^2\operatorname{sgn}(\omega)\,n(|\omega|)$ is odd and vanishes, leaving

$$2E\int_0^\infty\omega\,n(\omega)\,d\omega=2E\,\frac{\pi^2(kT)^2}{6}=\frac{\pi^2(kT)^2E}{3}.$$

For the second, set $u=\omega-E$. Then $\omega(E-\omega)=-u(u+E)$, and this minus sign cancels the one in front of $n(\omega-E)$. The odd part again vanishes, and the same value $\pi^2(kT)^2E/3$ remains. Adding the three pieces,

$$D(E)=\frac{E^3}{6}+\frac{2\pi^2(kT)^2E}{3}=\frac{E}{6}\left[E^2+(2\pi kT)^2\right].$$

Since $D$ is odd by definition, the formula holds for negative $E$ as well.

## The current

**Lecturer:** Now insert everything into $I=e(\Gamma_\rightarrow-\Gamma_\leftarrow)$:

$$I=e\,\frac{2\pi}{\hbar}\,\frac{\hbar}{2\pi e^2R_1}\,\frac{\hbar}{2\pi e^2R_2}\,S^2\,\frac{eV}{6}\left[(eV)^2+(2\pi kT)^2\right].$$

Collecting the factors,

$$\boxed{I=\frac{\hbar}{12\pi e^2R_1R_2}\left(\frac1{E_1}+\frac1{E_2}\right)^2\left[(eV)^2+(2\pi kT)^2\right]V}$$

**Student:** Why a cube of the voltage at zero temperature? One junction gives a straight line.

**Lecturer:** One junction leaves one electron and one hole. Here there are two of each, and four positive excitation energies must add up to $eV$. Three of them are free, so the number of final states grows as $V^3$. At small bias, $|eV|\ll 2\pi kT$, the current is linear, with conductance

$$G=\frac{\pi\hbar(kT)^2}{3e^2R_1R_2}\left(\frac1{E_1}+\frac1{E_2}\right)^2.$$

## The silicon island at low temperature

**Student:** Put in numbers for the transistor at 1 K.

**Lecturer:** Let us use a model island with assumed junction resistances $R_1=$ 2 × 10⁵ Ω and $R_2=$ 3 × 10⁵ Ω. Its charging energy $E_C=e^2/2C$, with $C$ the total island capacitance, is assumed to be 10 meV. With $N$ excess electrons the zero-bias energy is $E_C(N-n_g)^2$, where the gate sets $n_g$. We assume $n_g=$ 0.1 and start from $N=0$. Taking the differences to $N=1$ and $N=-1$,

$$E_1=E_C(1-2n_g),\qquad E_2=E_C(1+2n_g),$$

which are 8.00 meV and 12.0 meV.

**Student:** At such a temperature I would drop the thermal term.

**Lecturer:** Check it at a bias of 0.5 mV. The bias energy $eV$ is 0.500 meV, while $2\pi kT$ is 0.541 meV. The thermal term in the bracket is the larger one. Both energies are below one tenth of $E_1$, in line with premise 4, and $\hbar/e^2=$ 4110 Ω is below one tenth of either resistance, in line with premise 2. The boxed formula gives

$$I=\ $$ 2.14 × 10⁻¹⁴ A.

Without the thermal term it would give 9.85 × 10⁻¹⁵ A.

**Student:** One last objection. Thermal electrons could still hop onto the island for real. Could they swamp your current?

**Lecturer:** Such a passage must begin with a real first step, in or out, through either junction. A step that costs $E$ has the rate $g(-E)/(e^2R_i)$. The bias moves the island's potential by a fraction of $V$, so it lowers a cost by at most $eV$. Because $g$ increases with its argument, the total rate of first steps is at most

$$\frac1{e^2}\left(\frac1{R_1}+\frac1{R_2}\right)\left[g(eV-E_1)+g(eV-E_2)\right].$$

For our island this bound is 6.21 × 10⁻²⁷ per second, against a forward cotunnelling rate $\Gamma_\rightarrow$ of 1.34 × 10⁵ per second. In this model, the blockaded island passes its electrons in pairs of virtual steps.